# Magnetically equivalent spins: internal couplings and the composite-particle reduction

Consider $N$ spin-1/2 nuclei of one species in an isotropic liquid, sorted into groups $G$ of $n_G$ spins. The spin operators $\mathbf I_i$ are dimensionless and $H$ is in Hz, so the propagator is $U=e^{-2\pi iHt}$. Relaxation and exchange during acquisition are neglected. A group is magnetically equivalent when its members share one shift $\nu_G$ and when each outside spin couples equally to all of them. If every group is of this kind, the Hamiltonian contains $\mathbf K_G=\sum_{i\in G}\mathbf I_i$ and the couplings inside the groups:

$$H=H_0+H_{\rm in},\qquad H_0=\sum_G\nu_GK_{Gz}+\sum_{G<G'}J_{GG'}\,\mathbf K_G\cdot\mathbf K_{G'},$$

$$H_{\rm in}=\sum_G\sum_{i<j\in G}J_{ij}\,\mathbf I_i\cdot\mathbf I_j .$$

The internal $J_{ij}$ may all differ. The total spin is $\mathbf F=\sum_G\mathbf K_G$, and $F_\pm=F_x\pm iF_y$.

## (a) Write the signal after a 90° pulse as a sum over lines.

**Solution.** At high temperature the equilibrium state is, to first order, the unit operator plus a multiple of $F_z$. This neglects shift differences and couplings against the Larmor frequency. The pulse turns $F_z$ into $F_x$, and the unit operator gives no signal. Apart from a constant factor,

$$S(t)=\mathrm{Tr}\left[F_+\,U\,(2F_x)\,U^\dagger\right],\qquad 2F_x=F_++F_- .$$

$H$ commutes with $F_z$, so $U$ conserves the total magnetic quantum number $M$. The part with $F_+$ twice raises $M$ by two and has zero trace. In eigenstates $H|a\rangle=E_a|a\rangle$ the other part is

$$S(t)=\sum_{ab}\langle a|F_+|b\rangle e^{-2\pi iE_bt}\langle b|F_-|a\rangle e^{2\pi iE_at}
=\sum_{ab}|\langle a|F_+|b\rangle|^2e^{2\pi i(E_a-E_b)t}.$$

A line thus lies at $E_a-E_b$, with $M_a=M_b+1$ and intensity $|\langle a|F_+|b\rangle|^2$.

## (b) Show that $H_{\rm in}$ commutes with $H_0$ and with $\mathbf F$.

**Solution.** Take two spins and use $[I_b,I_a]=i\sum_c\epsilon_{bac}I_c$:

$$[\mathbf I_1\cdot\mathbf I_2,I_{1a}]=\sum_b[I_{1b},I_{1a}]I_{2b}=i\sum_{bc}\epsilon_{bac}I_{1c}I_{2b}=i(\mathbf I_1\times\mathbf I_2)_a ,$$

because $\epsilon_{bac}=\epsilon_{acb}$. For the second spin the roles of the two vectors are exchanged, which reverses the cross product:

$$[\mathbf I_1\cdot\mathbf I_2,I_{2a}]=i\sum_{bc}\epsilon_{acb}I_{1b}I_{2c}=-i(\mathbf I_1\times\mathbf I_2)_a .$$

The sum vanishes, so $\mathbf I_1\cdot\mathbf I_2$ commutes with $\mathbf I_1+\mathbf I_2$. It also commutes with operators of all other spins. Each internal coupling therefore commutes with every component of every $\mathbf K_G$. Since $H_0$ and $\mathbf F$ are built from these components alone,

$$[H_{\rm in},H_0]=0,\qquad [H_{\rm in},F_x]=[H_{\rm in},F_+]=0 .$$

The separate terms of $H_{\rm in}$ need not commute with one another.

## (c) Do the internal couplings affect $S(t)$? Which commutators matter?

**Solution.** Because $H_0$ and $H_{\rm in}$ commute, $U=U_0V=VU_0$, with $U_0=e^{-2\pi iH_0t}$ and $V=e^{-2\pi iH_{\rm in}t}$. For a general initial operator $A$ and detected operator $D$,

$$\mathrm{Tr}[DUAU^\dagger]=\mathrm{Tr}[D\,U_0\,(VAV^\dagger)\,U_0^\dagger]=\mathrm{Tr}[(V^\dagger DV)\,U_0AU_0^\dagger].$$

The second form follows from $U=VU_0$ and the cyclic property of the trace. If $V$ commutes with $A$, the first form loses $V$; if it commutes with $D$, the second does. One of the two is enough. In the ordinary experiment both hold, and $S(t)$ is independent of every internal $J_{ij}$.

If neither commutes, the coupling can appear. Take an A$_2$B system with $\nu_A=120$ Hz, $\nu_B=100$ Hz and $J=10$ Hz between A and B. Imagine starting from $I_{1x}$ of one A spin and detecting $I_{2+}$ of the other. I measure a change of signal by its largest modulus over 0 to 0.5 s, divided by the largest modulus of the signal at $J_{AA}=0$. Numerical diagonalization of the $8\times8$ Hamiltonian gives a change of 1.10 when $J_{AA}$ goes from 0 to 12 Hz. Such an experiment would have to tell the two equivalent spins apart.

## (d) What happens when an assumption is dropped?

**Solution.** *Unequal outside couplings.* Let spins 1 and 2 have shifts $\nu_1,\nu_2$ and couplings $J_1,J_2$ to an outside spin $\mathbf S$. The commutators of part (b) give

$$[\mathbf I_1\cdot\mathbf I_2,H]=i(\nu_1-\nu_2)(\mathbf I_1\times\mathbf I_2)_z+i(J_1-J_2)(\mathbf I_1\times\mathbf I_2)\cdot\mathbf S .$$

Equal shifts remove only the first term. With $J_1\ne J_2$ the propagator no longer factorizes, and the proof fails although $F_x$ and $F_+$ still commute with the coupling. For this AA'B system, with the shifts above, $J_1=10$ Hz and $J_2=2$ Hz, raising $J_{AA'}$ from 0 to 12 Hz changes the ordinary signal by 1.04 in the measure of part (c).

*A coupling that is not scalar.* In an oriented sample, an A$_2$ pair can have the dipolar term $d(3I_{1z}I_{2z}-\mathbf I_1\cdot\mathbf I_2)$, which does not commute with $F_x$. In the triplet, $\mathbf I_1\cdot\mathbf I_2=1/4$. The product $I_{1z}I_{2z}$ is $1/4$ for $M=\pm1$ and $-1/4$ for $M=0$. The dipolar energies are therefore $d/2$ for $M=\pm1$ and $-d$ for $M=0$, and the lines lie at

$$\nu_A+\tfrac d2-(-d)=\nu_A+\tfrac{3d}2,\qquad \nu_A-d-\tfrac d2=\nu_A-\tfrac{3d}2 .$$

The singlet has no transition. The splitting is $3d$, or 30 Hz for $d=10$ Hz.

*A state beyond high temperature.* Let the state before the pulse be $e^{-bH}/\mathrm{Tr}\,e^{-bH}$, with $b=h/k_BT$. Expand

$$e^{-bH}=1-bH+\tfrac12b^2H^2-\dots$$

In the linear term the pulse leaves the scalar couplings unchanged. They conserve $M$, so they give no signal with $F_+$; the shifts do. The quadratic term contains $b^2H_{\rm in}H_0$, which after the pulse includes products of $\mathbf I_1\cdot\mathbf I_2$ with transverse spin. The normalization depends on $J_{AA}$ only from order $b^2$, since $\mathrm{Tr}\,H=0$. The relative effect of $J_{AA}$ is thus of order $bJ_{AA}$: it changes intensities through the initial populations, not the line frequencies.

For the A$_2$B model, the change from $J_{AA}=0$ to 12 Hz, in the measure of part (c) (divided by the largest modulus of the signal at $J_{AA}=0$ for the same $b$), is $2.7\times10^{-3}$ at $b=10^{-3}$ Hz$^{-1}$ and $2.7\times10^{-4}$ at $b=10^{-4}$ Hz$^{-1}$. These $b$ are far larger than at ordinary temperatures and serve to make the effect visible.

## (e) The internal couplings shift energy levels. Why do the lines stay put?

**Solution.** For one group, consider the states with $K_z\psi=K\psi$ and $K_+\psi=0$, the tops of the multiplets of total spin $K$. $H_{\rm in}$ commutes with $K_z$ and $K_+$, so it maps this space into itself and can be diagonalized there: $H_{\rm in}\psi_\alpha=\varepsilon_\alpha\psi_\alpha$. Lowering gives

$$H_{\rm in}K_-^p\psi_\alpha=K_-^pH_{\rm in}\psi_\alpha=\varepsilon_\alpha K_-^p\psi_\alpha .$$

The internal energy is the same on every rung of a multiplet. The components of $\mathbf K$ act within each multiplet $\alpha$, with matrices that depend on $K$ alone. $H_0$ and $F_+$ therefore never connect different multiplets. Both levels of a transition carry the same internal energy, and it cancels in $E_a-E_b$.

For A$_2$, $\mathbf I_1\cdot\mathbf I_2=\frac12(\mathbf K^2-\frac32)$ equals $\frac14$ for $K=1$ and $-\frac34$ for $K=0$. With $J_{AA}=12$ Hz, triplet levels rise by 3 Hz and singlet levels fall by 9 Hz. In the A$_2$B model the highest level, a triplet one, moves from 175 to 178 Hz. The two singlet levels move from $\pm50$ Hz to 41 and $-59$ Hz, and their difference stays 100 Hz.

## (f) How often does each $K$ occur, and what is the reduced problem?

**Solution.** Let $g(n,K)$ be the number of multiplets of spin $K$ in a group of $n$ spins. A product state with quantum number $M$ has $n/2-M$ spins down, so there are $\binom{n}{n/2-M}$ of them. Each multiplet with $K\ge|M|$ contains one state with this $M$. For $M\ge0$,

$$\binom{n}{n/2-M}=\sum_{K\ge M}g(n,K).$$

Subtracting the equation for $M=K+1$ from that for $M=K$ leaves

$$g(n,K)=\binom{n}{n/2-K}-\binom{n}{n/2-K-1},$$

where a binomial with lower entry $-1$ is zero. Counting all states gives $\sum_K(2K+1)g(n,K)=2^n$.

By part (e), multiplets of equal $K$ give identical signals. Each group may be replaced by a single particle of spin $K_G$:

$$S(t)=\sum_{K_1,K_2,\dots}\Big[\prod_Gg(n_G,K_G)\Big]S_{K_1K_2\dots}(t),$$

where $S_{K_1K_2\dots}$ is computed with $H_0$ for particles of these spins.

The block intensities follow from $K_-K_+=\mathbf K^2-K_z^2-K_z$. With $\mathrm{Tr}\,K_z=0$ and $\mathrm{Tr}\,K_z^2=\frac13K(K+1)(2K+1)$,

$$f(K)\equiv\mathrm{Tr}\,K_-K_+=\tfrac23K(K+1)(2K+1).$$

Cross terms between particles have zero trace. A two-group block thus has intensity $(2K_B+1)f(K_A)+(2K_A+1)f(K_B)$ per copy.

For A$_3$B$_2$, $g(3,\frac32)=1$, $g(3,\frac12)=3-1=2$, $g(2,1)=1$ and $g(2,0)=2-1=1$. The values of $f$ for $K=\frac32,1,\frac12,0$ are 10, 4, 1, 0.

| $K_A,K_B$ | copies | dimension | intensity, all copies |
|---|---|---|---|
| 3/2, 1 | 1 | 12 | $3\cdot10+4\cdot4=46$ |
| 3/2, 0 | 1 | 4 | 10 |
| 1/2, 1 | 2 | 6 | $2(3\cdot1+2\cdot4)=22$ |
| 1/2, 0 | 2 | 2 | 2 |

The dimensions, times copies, add to $32=2^5$. The intensities add to 80. This is $N2^{N-1}$ for $N=5$, since in $\mathrm{Tr}\,F_-F_+$ each spin contributes 1 times the dimension $2^{N-1}$ of the others. The largest matrix of fixed $M$ shrinks from $10\times10$ to $3\times3$.

## (g) Solve A$_2$B in closed form.

**Solution.** The A pair has $K=1$ or $K=0$, once each. For $K=0$ the B spin is alone and gives one line at $\nu_B$ with intensity 1.

For $K=1$, let $\mathbf S$ be the B spin, $\delta=\nu_A-\nu_B$, and label states $|K_z,S_z\rangle$ with $S_z=\pm\frac12$ written as $\pm$. Use

$$J\mathbf K\cdot\mathbf S=J\left[K_zS_z+\tfrac12(K_+S_-+K_-S_+)\right].$$

The states $|1,+\rangle$ and $|{-1},-\rangle$ are eigenstates with energies $\pm(\nu_A+\frac12\nu_B)+\frac12J$. The other states form two blocks:

- $M=\frac12$, basis $|1,-\rangle,|0,+\rangle$: diagonal $\nu_A-\frac12\nu_B-\frac12J$ and $\frac12\nu_B$.
- $M=-\frac12$, basis $|0,-\rangle,|{-1},+\rangle$: diagonal $-\frac12\nu_B$ and $-\nu_A+\frac12\nu_B-\frac12J$.

Since $K_-$ has matrix element $\sqrt2$ here, both off-diagonal elements are $J/\sqrt2$. The diagonal differences are $\delta\mp\frac12J$, with the upper sign for $M=\frac12$. Define

$$R_\pm=\sqrt{(\delta\mp\tfrac12J)^2+2J^2}=\sqrt{\delta^2\mp\delta J+\tfrac94J^2},$$

$$\cos2\theta_\pm=\frac{\delta\mp\frac12J}{R_\pm},\qquad \sin2\theta_\pm=\frac{\sqrt2J}{R_\pm}.$$

Each block is its mean plus $\frac R2\begin{pmatrix}\cos2\theta&\sin2\theta\\ \sin2\theta&-\cos2\theta\end{pmatrix}$. This matrix has eigenvectors $(\cos\theta,\sin\theta)$ and $(-\sin\theta,\cos\theta)$, with eigenvalues $\pm\frac R2$. Call these states $u_\pm$ (upper) and $l_\pm$ (lower), the index giving the sign of $M$. Their energies are

$$E(u_\pm),E(l_\pm)=\pm\tfrac12\nu_A-\tfrac14J\,(+,-)\,\tfrac12R_\pm ,$$

with $+$ for $u$ and $-$ for $l$ in the bracket.

The intensities need $F_+$ on the basis states:

$$F_+|1,-\rangle=|1,+\rangle,\qquad F_+|0,+\rangle=\sqrt2|1,+\rangle,$$

$$F_+|0,-\rangle=\sqrt2|1,-\rangle+|0,+\rangle,\qquad F_+|{-1},+\rangle=\sqrt2|0,+\rangle,$$

$$F_+|{-1},-\rangle=\sqrt2|0,-\rangle+|{-1},+\rangle .$$

Write $c_\pm=\cos\theta_\pm$, $s_\pm=\sin\theta_\pm$ and $\bar\nu=\frac12(\nu_A+\nu_B)$. Energy differences and projections give the eight lines, with intensities equal to the squared amplitudes:

| Transition | Frequency | Amplitude |
|---|---|---|
| $u_+\to\frac32$ | $\bar\nu+\frac34J-\frac12R_+$ | $c_++\sqrt2s_+$ |
| $l_+\to\frac32$ | $\bar\nu+\frac34J+\frac12R_+$ | $\sqrt2c_+-s_+$ |
| $u_-\to u_+$ | $\nu_A+\frac12(R_+-R_-)$ | $\sqrt2c_+c_-+s_+(c_-+\sqrt2s_-)$ |
| $u_-\to l_+$ | $\nu_A-\frac12(R_++R_-)$ | $-\sqrt2s_+c_-+c_+(c_-+\sqrt2s_-)$ |
| $l_-\to u_+$ | $\nu_A+\frac12(R_++R_-)$ | $-\sqrt2c_+s_-+s_+(\sqrt2c_--s_-)$ |
| $l_-\to l_+$ | $\nu_A-\frac12(R_+-R_-)$ | $\sqrt2s_+s_-+c_+(\sqrt2c_--s_-)$ |
| $-\frac32\to u_-$ | $\bar\nu-\frac34J+\frac12R_-$ | $\sqrt2c_-+s_-$ |
| $-\frac32\to l_-$ | $\bar\nu-\frac34J-\frac12R_-$ | $c_--\sqrt2s_-$ |

## (h) Evaluate the spectrum and find its limits.

**Solution.** With $\delta=20$ Hz and $J=10$ Hz,

$$R_+=\sqrt{400-200+225}=20.62\ \text{Hz},\qquad R_-=\sqrt{400+200+225}=28.72\ \text{Hz},$$

and $\theta_+=21.66^\circ$, $\theta_-=14.75^\circ$. The first line, for example, lies at $110+7.5-10.31=107.19$ Hz, with intensity $(0.929+0.522)^2=2.11$. All nine lines are:

| Transition | Frequency (Hz) | Intensity |
|---|---|---|
| $-\frac32\to l_-$ | 88.14 | 0.368 |
| $u_-\to l_+$ | 95.33 | 0.531 |
| $K=0$ | 100.00 | 1.000 |
| $u_+\to\frac32$ | 107.19 | 2.106 |
| $u_-\to u_+$ | 115.95 | 3.101 |
| $-\frac32\to u_-$ | 116.86 | 2.632 |
| $l_-\to l_+$ | 124.05 | 1.363 |
| $l_+\to\frac32$ | 127.81 | 0.894 |
| $l_-\to u_+$ | 144.67 | 0.006 |

The intensities add to $12=3\cdot2^2$. The $K=0$ line marks $\nu_B$ directly. The lines $u_-\to u_+$ and $l_-\to l_+$ lie symmetrically about $\nu_A$, so their mean, 120 Hz, gives the other shift.

For weak coupling, $\delta\gg|J|$, the angles vanish and $R_\pm\approx\delta\mp\frac12J$. The A lines merge into a doublet at $\nu_A\pm\frac12J$, with intensity 4 in each component. The B lines lie at $\nu_B+J$, $\nu_B$ and $\nu_B-J$ with intensities 1, 2, 1; half of the central line comes from $K=0$. The line $l_-\to u_+$ tends to $2\nu_A-\nu_B$ and loses its intensity.

In the opposite limit, $\delta=0$, all three spins form one equivalent group. Then $J$ itself is an internal coupling, and by part (c) the spectrum is a single line at the common shift.
